# Transverse Magnetoconductivity as Hopping of Orbit Centres in the Quantum Limit: a program that tests the result

```python
"""Transverse conductivity in a quantizing magnetic field as hopping of orbit centres.

Result under test:
  sigma_xx = e^2/(2 V kT) * sum f_a (1-f_b) W_ab (X_b-X_a)^2
and its field and temperature exponents when only the lowest Landau level of one
spin is occupied, at fixed free-electron density.
Symbols: l = magnetic length, X = orbit centre, C = white-noise scattering strength
(defect density * U^2, or D^2 kT/(rho s^2) for classical acoustic phonons),
s = sound speed, kappa = l kT/(hbar s), Gamma = self-consistent level broadening.
Internal quantities are SI, except in the scaled tests and where eV or meV are used;
printed quantities carry their own units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, eval_hermite, factorial, k0, k0e, zeta

hbar, e, kB, eps0 = sc.hbar, sc.e, sc.k, sc.epsilon_0
meV = 1e-3 * e
muB = sc.physical_constants["Bohr magneton"][0]
gamma_E = np.euler_gamma

# Round model inputs, roughly those of n-type indium antimonide
mass_ratio, D_eV, rho_m, sound = 0.014, 10.0, 5800.0, 3700.0
eps_static, eps_high, g_factor, gap_eV = 17.0, 16.0, 50.0, 0.23
optical_meV, piezo = 24.0, 0.07
defect_density, defect_U = 1e23, 1.0 * e * 1e-27
m = mass_ratio * sc.m_e
D = D_eV * e
C_def = defect_density * defect_U**2


def near(value, reference, tolerance):
    assert abs(value - reference) <= tolerance * abs(reference), (value, reference)


def length2(B):
    return hbar / (e * B)


def fermi_energy(B, n):
    return (hbar * 2 * np.pi**2 * length2(B) * n) ** 2 / (2 * m)


def fugacity(B, T, n):
    return 2 * np.pi * length2(B) * n * np.sqrt(2 * np.pi * hbar**2 / (m * kB * T))


def chemical_potential(B, T, n):
    """Solve the density condition for the one-dimensional lowest-level band."""
    target = n * 2 * np.pi * length2(B) * np.pi * hbar / np.sqrt(m * kB * T / 2)

    def excess(eta):
        t = np.linspace(0, np.sqrt(max(eta, 0) + 40), 20001)
        return 2 * trapezoid(expit(eta - t * t), t) / target - 1
    low = np.log(target / np.sqrt(np.pi)) - 1
    return kB * T * brentq(excess, low, target**2 / 4 + 3, xtol=1e-10)


def acoustic_strength(T, s):
    return D**2 * kB * T / (rho_m * s**2)


def prefactor(B, C):
    return e**2 * C * m / (8 * np.pi**3 * hbar**3 * length2(B))


nodes, weights = np.polynomial.legendre.leggauss(300)


def acoustic_sum(B, T, n, s):
    """Full hopping sum over phonons with exact energy conservation."""
    l2, kT = length2(B), kB * T
    mu = chemical_potential(B, T, n)
    top = min(45 * kT, 10 * hbar * s / np.sqrt(l2))
    w = (top * (nodes + 1) / 2)[:, None]
    low, high = max(0.0, mu - 80 * kT), max(mu, 0.0) + 40 * kT
    a, b = np.arcsinh(np.sqrt(low / w)), np.arcsinh(np.sqrt(high / w))
    theta = a + (b - a) * (nodes + 1)[None, :] / 2
    en = w * np.sinh(theta) ** 2          # removes both band-edge singularities
    k1, k2 = np.sqrt(2 * m * en) / hbar, np.sqrt(2 * m * (en + w)) / hbar
    q = w / (hbar * s)
    occupation = expit((mu - en) / kT) * expit((en + w - mu) / kT) / np.expm1(w / kT)
    hop = 0.0
    for qz in (k2 - k1, k2 + k1):
        qp2 = np.maximum(q**2 - qz**2, 0)
        hop = hop + l2**2 * qp2 / 2 * np.exp(-qp2 * l2 / 2)
    body = hop * occupation * q / (2 * np.pi * hbar * s) * 2 * np.pi * D**2 * q / (rho_m * s)
    inner = (body * weights[None, :]).sum(axis=1) * ((b - a)[:, 0] / 2) * 2
    total = (inner * weights).sum() * top / 2
    return e**2 / (2 * kT) / (2 * np.pi * l2) * 2 * m / (8 * np.pi**2 * hbar**2) * total


def broadening(B, C):
    return (C * np.sqrt(m / 2) / (2 * np.pi * hbar * length2(B))) ** (2 / 3)


def defect_sum(B, T, n, C):
    """Hopping sum with the density of states from iterated self-consistent Born."""
    kT, G = kB * T, broadening(B, C)
    mu = chemical_potential(B, T, n)
    low, high = max(-1.95 * G, mu - 40 * kT), max(mu, 0.0) + 40 * kT
    x = np.linspace(0, np.log1p((high - low) / (0.01 * G)), 6000)
    en = low + 0.01 * G * np.expm1(x)
    self_energy = np.full(en.size, -1j)
    for _ in range(400):
        self_energy = 0.5 * self_energy - 0.5j / np.sqrt(en / G - self_energy)
    inverse_energy = np.real(1 / np.sqrt(en / G - self_energy)) ** 2 / G
    f = expit((mu - en) / kT)
    hole = expit((en - mu) / kT)
    return prefactor(B, C) * trapezoid(f * hole / kT * inverse_energy, en)


def log_acoustic(B, T, s):
    """Thermal average with phonon energy kept and longitudinal momentum dropped."""
    kappa = np.sqrt(length2(B)) * kB * T / (hbar * s)

    def f(u):
        z = np.sqrt(2 * u) / (2 * kappa)
        return u * np.exp(-u) * z / np.sinh(z) * k0(z)
    return quad(f, 0, 1, limit=200)[0] + quad(f, 1, 40, limit=200)[0]


def log_acoustic_limit(B, T, s):
    kappa = np.sqrt(length2(B)) * kB * T / (hbar * s)
    return np.log(2 * np.sqrt(2) * kappa) - (1 + gamma_E) / 2


def log_defect(B, T, C):
    return np.log(kB * T / broadening(B, C)) - gamma_E + 1 + 2 * np.log(2) / 3


def slopes(func, B, T, h=0.02):
    up, down = np.exp(h), np.exp(-h)
    return (np.log(func(B * up, T) / func(B * down, T)) / (2 * h),
            np.log(func(B, T * up) / func(B, T * down)) / (2 * h))


# --- Hop length from orbital densities, and plane-wave overlap (l = 1)
x = np.linspace(-14, 14, 2801)


def orbital(n, centre):
    y = x - centre
    return eval_hermite(n, y) * np.exp(-y * y / 2) / np.sqrt(2.0**n * factorial(n) * np.sqrt(np.pi))


shifts = np.linspace(-9, 9, 721)
hop_squares = []
for n1, n2 in ((0, 0), (2, 1)):
    rate = np.array([trapezoid(orbital(n1, 0)**2 * orbital(n2, d)**2, x) for d in shifts])
    hop_squares.append(trapezoid(rate * shifts**2, shifts) / trapezoid(rate, shifts))
    near(hop_squares[-1], n1 + n2 + 1, 1e-6)
overlap = abs(trapezoid(orbital(0, 0) * orbital(0, 0.8) * np.exp(1.3j * x), x)) ** 2
near(overlap, np.exp(-(0.8**2 + 1.3**2) / 2), 1e-8)

# --- Explicit random point scatterers in a strip (l = 1, U = 1)
rng = np.random.default_rng(7)
strip, width, count, trials = 25.0, 14.0, 30, 4000
px = rng.uniform(-width / 2, width / 2, (trials, count))
py = rng.uniform(0, strip, (trials, count))
random_sum = 0.0
for j in range(-23, 24):
    d = 2 * np.pi * j / strip
    amp = np.exp(-px**2 / 2 - (px - d)**2 / 2 + 1j * d * py).sum(axis=1) / (np.sqrt(np.pi) * strip)
    random_sum += np.mean(abs(amp)**2) * d**2
random_ratio = random_sum / (count / (strip * width) / (2 * np.pi))
near(random_ratio, 1.0, 0.04)

# --- Finite-field net hop flux against linear response (kT = 1, phonon energy 2)
en = np.linspace(15, 105, 20001)
mu_t, w_t, drop = 60.0, 2.0, 0.01
planck = 1 / np.expm1(w_t)


def flux(change, weight):
    final = en + change
    return weight * trapezoid(expit(mu_t - en) * expit(final - mu_t) / np.sqrt(en * final), en)


net = sum(sign * (flux(w_t - sign * drop, planck) + flux(-w_t - sign * drop, planck + 1))
          for sign in (1, -1))
linear = -drop * (flux(w_t, planck) + flux(-w_t, planck + 1))
near(net, linear, 1e-3)

# --- Many smeared Landau levels against the classical result (hbar=m=omega_c=e=C=1)
levels, E0 = np.arange(0, 201) + 0.5, 200.0
dos = 2 * (np.sqrt(np.maximum(E0 + 1 - levels, 0)) - np.sqrt(np.maximum(E0 - levels, 0)))
dos = dos / (np.pi * np.sqrt(2))
many_level = 0.5 * 2 * np.pi / (2 * np.pi)**2 * 2 * dos.sum() * (levels * dos).sum()
E_mid = E0 + 0.5
drude = (2 * E_mid)**1.5 / (6 * np.pi**2) * 2 * np.pi * np.sqrt(2 * E_mid) / (2 * np.pi**2)
near(many_level, drude, 0.01)

# --- Band-edge integral with a finite phonon energy
edge = quad(lambda t: 2 * np.exp(-t * t) / np.sqrt(t * t + 0.3), 0, 12)[0]
near(edge, k0e(0.15), 1e-7)

# --- Closed results in their limits; artificial sound speeds make the limits deep
B0, n_dilute, T_dilute, n_doped, T_doped = 10.0, 1e20, 40.0, 5e22, 10.0
l2 = length2(B0)
l = np.sqrt(l2)
EF = fermi_energy(B0, n_doped)
near(acoustic_sum(B0, 2.0, n_doped, 50.0), prefactor(B0, acoustic_strength(2.0, 50.0)) / EF, 0.01)
near(defect_sum(B0, 2.0, n_doped, C_def), prefactor(B0, C_def) / EF, 0.01)


def quantum_factor(B, T, n, s):
    kF = 2 * np.pi**2 * length2(B) * n
    total = 0.0
    for qz in (0.0, 2 * kF):
        def f(u):
            z = hbar * s * np.sqrt(2 * u / length2(B) + qz**2) / (2 * kB * T)
            return u * np.exp(-u) * (z / np.sinh(z))**2
        total += 0.5 * quad(f, 1e-12, 40, limit=300)[0]
    return total


near(acoustic_sum(B0, 3.0, n_doped, sound),
     prefactor(B0, acoustic_strength(3.0, sound)) / EF * quantum_factor(B0, 3.0, n_doped, sound), 0.02)
T_cold = 0.05
kappa_cold = l * kB * T_cold / (hbar * sound)
cold_constant = 120 * zeta(5)
near(acoustic_sum(B0, T_cold, n_doped, sound),
     prefactor(B0, acoustic_strength(T_cold, sound)) / EF * kappa_cold**4 * cold_constant / 4, 0.03)


def dilute_closed(B, T, n, C, L):
    return prefactor(B, C) * fugacity(B, T, n) / (kB * T) * L


near(log_acoustic(B0, T_dilute, 100.0), log_acoustic_limit(B0, T_dilute, 100.0), 0.003)
near(acoustic_sum(B0, T_dilute, n_dilute, 100.0),
     dilute_closed(B0, T_dilute, n_dilute, acoustic_strength(T_dilute, 100.0),
                   log_acoustic_limit(B0, T_dilute, 100.0)), 0.02)
L_ac = log_acoustic(B0, T_dilute, sound)
L_def = log_defect(B0, T_dilute, C_def)
sigma_ac = acoustic_sum(B0, T_dilute, n_dilute, sound)
sigma_def = defect_sum(B0, T_dilute, n_dilute, C_def)
sigma_ac_closed = dilute_closed(B0, T_dilute, n_dilute, acoustic_strength(T_dilute, sound), L_ac)
sigma_def_closed = dilute_closed(B0, T_dilute, n_dilute, C_def, L_def)
near(sigma_ac, sigma_ac_closed, 0.05)
near(sigma_def, sigma_def_closed, 0.03)
bessel_constant = 8 * quad(lambda z: z**4 * k0(z) / np.sinh(z), 1e-9, 40)[0]
s_slow, T_slow, n_slow = 200.0, 0.005, 1e16
kappa_slow = l * kB * T_slow / (hbar * s_slow)
near(acoustic_sum(B0, T_slow, n_slow, s_slow),
     dilute_closed(B0, T_slow, n_slow, acoustic_strength(T_slow, s_slow),
                   bessel_constant * kappa_slow**4), 0.06)

# --- Six exponent pairs from numerical logarithmic derivatives
L_deep = log_acoustic_limit(B0, T_dilute, 100.0)
rows = [
    ("degenerate defects", lambda B, T: defect_sum(B, T, n_doped, C_def), 2.0, 3, 0),
    ("degenerate acoustic hot", lambda B, T: acoustic_sum(B, T, n_doped, 50.0), 2.0, 3, 1),
    ("degenerate acoustic cold", lambda B, T: acoustic_sum(B, T, n_doped, sound), T_cold, 1, 5),
    ("nondegenerate defects", lambda B, T: defect_sum(B, T, n_dilute, C_def), T_dilute,
     -2 / (3 * L_def), -1.5 + 1 / L_def),
    ("nondegenerate acoustic hot", lambda B, T: acoustic_sum(B, T, n_dilute, 100.0), T_dilute,
     -1 / (2 * L_deep), -0.5 + 1 / L_deep),
    ("nondegenerate acoustic cold", lambda B, T: acoustic_sum(B, T, n_slow, s_slow), T_slow, -2, 3.5),
]
print("sigma_xx slopes (B, T): numerical | predicted with log correction")
for name, func, T, pB, pT in rows:
    sB, sT = slopes(func, B0, T)
    assert abs(sB - pB) < 0.05 and abs(sT - pT) < 0.05, (name, sB, sT, pB, pT)
    print(f"{name}: {sB:.3f}, {sT:.3f} | {pB:.3f}, {pT:.3f}")
real_slopes = slopes(lambda B, T: acoustic_sum(B, T, n_dilute, sound), B0, T_dilute)

# --- Sizes of neglected effects
def coulomb_strength(density, screening2, qz_back):
    total = 0.0
    for extra in (0.0, qz_back**2):
        u0 = (screening2 + extra) * l2 / 2
        f = lambda u: u * np.exp(-u) / (u + u0)**2
        total += 0.5 * (quad(f, 0, 1, limit=300)[0] + quad(f, 1, 40)[0])
    return density * (e**2 / (eps0 * eps_static))**2 * (l2 / 2)**2 * total


kT = kB * T_dilute
C_ac = acoustic_strength(T_dilute, sound)
C_ion = coulomb_strength(n_dilute, e**2 * n_dilute / (eps0 * eps_static * kT), 2 * np.sqrt(m * kT) / hbar)
C_ac_doped = acoustic_strength(T_doped, sound)
C_ion_doped = coulomb_strength(n_doped, e**2 * n_doped / (2 * EF * eps0 * eps_static),
                               4 * np.pi**2 * l2 * n_doped)
x_op = optical_meV * meV / kT
M2 = e**2 * optical_meV * meV / (2 * eps0) * (1 / eps_high - 1 / eps_static)
polar_ratio = 2 * M2 / np.expm1(x_op) * k0e(x_op / 2) * l2 / 2 / (C_ac * L_ac)
piezo_ratio = (e * piezo / (eps0 * eps_static))**2 * l2 / 2 / D**2


def donor_energy(beta):
    inverse_r = 2 / np.sqrt(np.pi) * quad(
        lambda t: 1 / ((1 + 2 * t * t) * np.sqrt(1 + 2 * beta**2 * t * t)), 0, np.inf)[0]
    return (hbar**2 / (8 * m * l2 * beta**2)
            - e**2 / (4 * np.pi * eps0 * eps_static * l) * inverse_r) / meV


binding = -minimize_scalar(donor_energy, bounds=(0.5, 20), method="bounded").fun
frozen = fugacity(B0, T_dilute, n_dilute) * np.exp(binding * meV / kT)
cyclotron, spin = hbar * e * B0 / m, g_factor * muB * B0
lowest = (cyclotron - spin) / 2
gap = gap_eV * e
level = gap / 2 * (np.sqrt(1 + 4 * lowest / gap) - 1)
born_energy = (defect_U * np.sqrt(m / 2) / (2 * np.pi * hbar * l2))**2
sigma_xy = n_dilute * e / B0
sigma_xy_doped = n_doped * e / B0
sac_doped = acoustic_sum(B0, T_doped, n_doped, sound)
sdef_doped = defect_sum(B0, T_doped, n_doped, C_def)
strength_unit = e**2 * 1e-27

print(f"mean-square hop, levels 0-0 and 2-1: {hop_squares[0]:.4f}, {hop_squares[1]:.4f} l^2")
print(f"random scatterers / formula: {random_ratio:.3f}")
print(f"finite-field current / linear response: {net / linear:.6f}")
print(f"many-level hopping / classical: {many_level / drude:.5f}")
print(f"cold constants 5! zeta(5), 8*Bessel integral: {cold_constant:.3f}, {bessel_constant:.3f}")
print(f"inputs: mass {mass_ratio} m_e, B {B0:.0f} T, D {D_eV:.0f} eV, s {sound:.0f} m/s")
print(f"inputs: mass density {rho_m:.0f} kg/m3, permittivities {eps_static:.0f}, {eps_high:.0f}")
print(f"inputs: |g| {g_factor:.0f}, gap {gap_eV} eV, optical phonon {optical_meV:.0f} meV")
print(f"inputs: piezoelectric constant {piezo} C/m2")
print(f"inputs: defects {defect_density / 1e6:.1e} cm^-3, U {defect_U / e / 1e-27:.1f} eV nm3")
print(f"magnetic length: {l * 1e9:.3f} nm")
print(f"cyclotron energy, spin splitting: {cyclotron / meV:.2f}, {spin / meV:.2f} meV")
print(f"phonon scale hbar s/l: {hbar * sound / l / meV:.4f} meV")
print(f"DILUTE: density {n_dilute / 1e6:.1e} cm^-3, T {T_dilute:.0f} K, kT {kT / meV:.3f} meV")
print(f"fugacity: {fugacity(B0, T_dilute, n_dilute):.3e}")
print(f"strength C acoustic, defects: {C_ac / strength_unit:.3e}, {C_def / strength_unit:.3e} eV2 nm3")
print(f"defect broadening Gamma: {broadening(B0, C_def) / meV:.5f} meV")
print(f"L acoustic (integral, limit), L defects: {L_ac:.3f}, "
      f"{log_acoustic_limit(B0, T_dilute, sound):.3f}, {L_def:.3f}")
print(f"sigma_xx acoustic full sum, formula: {sigma_ac / 100:.3e}, {sigma_ac_closed / 100:.3e} S/cm")
print(f"sigma_xx defects full sum, formula: {sigma_def / 100:.3e}, {sigma_def_closed / 100:.3e} S/cm")
print(f"|sigma_xy|: {sigma_xy / 100:.3e} S/cm")
print(f"rho_xx acoustic, defects: {100 * sigma_ac / sigma_xy**2:.4f}, "
      f"{100 * sigma_def / sigma_xy**2:.4f} ohm cm")
print(f"actual acoustic sigma_xx slopes (B, T): {real_slopes[0]:.3f}, {real_slopes[1]:.3f}")
print(f"DOPED: density {n_doped / 1e6:.1e} cm^-3, T {T_doped:.0f} K, kT {kB * T_doped / meV:.3f} meV")
print(f"Fermi energy: {EF / meV:.3f} meV")
print(f"sigma_xx acoustic, defects: {sac_doped / 100:.3e}, {sdef_doped / 100:.3e} S/cm")
print(f"|sigma_xy|: {sigma_xy_doped / 100:.3e} S/cm")
print(f"rho_xx acoustic, defects: {100 * sac_doped / sigma_xy_doped**2:.3e}, "
      f"{100 * sdef_doped / sigma_xy_doped**2:.3e} ohm cm")
print("NEGLECTED EFFECTS (estimates)")
print(f"ionised-donor / acoustic strength, dilute: {C_ion / C_ac:.2f}")
print(f"ionised-donor / acoustic strength, doped: {C_ion_doped / C_ac_doped:.1f}")
print(f"polar optical / acoustic sigma_xx, dilute: {polar_ratio:.3f}")
print(f"piezoelectric / deformation strength, order: {piezo_ratio:.3f}")
print(f"donor binding (variational): {binding:.2f} meV; ground-state neutral/ionised donors: {frozen:.4f}")
print(f"upper-spin occupation factor, dilute: {np.exp(-spin / kT):.2e}")
print(f"nonparabolic mass factor (two-band): {1 + 2 * level / gap:.3f}")
print(f"single-defect Born limit energy: {born_energy / meV:.6f} meV")
print(f"L defects with phonon broadening treated as elastic (overstates the fall): {log_defect(B0, T_dilute, C_def + C_ac):.3f}")
print("finished without a failed check")
```

Output:

```
sigma_xx slopes (B, T): numerical | predicted with log correction
degenerate defects: 3.002, 0.001 | 3.000, 0.000
degenerate acoustic hot: 3.002, 1.002 | 3.000, 1.000
degenerate acoustic cold: 1.004, 4.992 | 1.000, 5.000
nondegenerate defects: -0.103, -1.337 | -0.108, -1.338
nondegenerate acoustic hot: -0.075, -0.339 | -0.079, -0.341
nondegenerate acoustic cold: -1.992, 3.489 | -2.000, 3.500
mean-square hop, levels 0-0 and 2-1: 1.0000, 4.0000 l^2
random scatterers / formula: 0.990
finite-field current / linear response: 1.000002
many-level hopping / classical: 1.00003
cold constants 5! zeta(5), 8*Bessel integral: 124.431, 10.260
inputs: mass 0.014 m_e, B 10 T, D 10 eV, s 3700 m/s
inputs: mass density 5800 kg/m3, permittivities 17, 16
inputs: |g| 50, gap 0.23 eV, optical phonon 24 meV
inputs: piezoelectric constant 0.07 C/m2
inputs: defects 1.0e+17 cm^-3, U 1.0 eV nm3
magnetic length: 8.113 nm
cyclotron energy, spin splitting: 82.69, 28.94 meV
phonon scale hbar s/l: 0.3002 meV
DILUTE: density 1.0e+14 cm^-3, T 40 K, kT 3.447 meV
fugacity: 4.119e-03
strength C acoustic, defects: 6.955e-04, 1.000e-04 eV2 nm3
defect broadening Gamma: 0.01751 meV
L acoustic (integral, limit), L defects: 2.695, 2.692, 6.167
sigma_xx acoustic full sum, formula: 6.116e-05, 6.137e-05 S/cm
sigma_xx defects full sum, formula: 2.013e-05, 2.019e-05 S/cm
|sigma_xy|: 1.602e-02 S/cm
rho_xx acoustic, defects: 0.2382, 0.0784 ohm cm
actual acoustic sigma_xx slopes (B, T): -0.181, -0.130
DOPED: density 5.0e+16 cm^-3, T 10 K, kT 0.862 meV
Fermi energy: 11.485 meV
sigma_xx acoustic, defects: 4.027e-04, 2.422e-04 S/cm
|sigma_xy|: 8.011e+00 S/cm
rho_xx acoustic, defects: 6.275e-06, 3.774e-06 ohm cm
NEGLECTED EFFECTS (estimates)
ionised-donor / acoustic strength, dilute: 0.59
ionised-donor / acoustic strength, doped: 302.6
polar optical / acoustic sigma_xx, dilute: 0.017
piezoelectric / deformation strength, order: 0.071
donor binding (variational): 4.06 meV; ground-state neutral/ionised donors: 0.0134
upper-spin occupation factor, dilute: 2.26e-04
nonparabolic mass factor (two-band): 1.211
single-defect Born limit energy: 0.000537 meV
L defects with phonon broadening treated as elastic (overstates the fall): 4.785
finished without a failed check
```
